# Tunnel conductance of a barrier with Gaussian thickness roughness: a program that tests the result

```python
# Result under test: a tunnel barrier whose thickness d = d0 + delta has Gaussian
# roughness (standard deviation sigma) conducts, on area average,
#     F = exp(2 kappa^2 sigma^2)
# times better than a flat barrier of thickness d0.
# kappa: decay constant of the wave AMPLITUDE, so local conductance ~ exp(-2 kappa d).
# Lengths in nm, energies in eV. Corrections neglected by the formula are sized too.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.special import digamma, k1
from scipy.stats import norm

kappa = 5.12          # 1/nm
sigma = 0.1           # nm
d0 = 1.5              # nm
fermi_energy = 5.0    # eV, rough metal value
eps_image = 3.0       # rough high-frequency relative permittivity of the oxide
mass_ratio = 0.4      # rough effective mass ratio of an oxide
bias = 0.1            # V
temperature = 300.0   # K

# hbar^2/(2 m) in eV nm^2 and e^2/(4 pi eps0) in eV nm
hb2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
kT = const.k * temperature / const.e
height = hb2m * kappa**2

# Gaussian average on a fine grid reaching eight standard deviations
delta = np.linspace(-8 * sigma, 8 * sigma, 161)
weight = norm.pdf(delta, scale=sigma) * (delta[1] - delta[0])


def enhancement(local_conductance):
    values = np.array([local_conductance(d0 + s) for s in delta])
    return np.sum(weight * values) / local_conductance(d0)


# Main result: closed form against quadrature of the definition
F = np.exp(2 * kappa**2 * sigma**2)


def current_density(s):
    return norm.pdf(s, scale=sigma) * np.exp(-2 * kappa * s)


lo, hi = -10 * sigma, 10 * sigma
F_quad = quad(current_density, lo, hi, epsabs=1e-12, limit=200)[0]
assert abs(F_quad / F - 1) < 1e-8
assert abs(F - 1.7) < 0.05

# Where the current flows
shift = 2 * kappa * sigma**2
mean_shift = quad(lambda s: s * current_density(s), lo, hi,
                  epsabs=1e-12, limit=200)[0] / F_quad
assert abs(mean_shift + shift) < 1e-8
half_area = norm.cdf(-2 * kappa * sigma)
# independent road: sort sampled patches by thickness, add currents up to one half
patches = norm.ppf((np.arange(400000) + 0.5) / 400000, scale=sigma)
cumulative = np.cumsum(np.exp(-2 * kappa * patches))
half_area_sorted = np.searchsorted(cumulative, cumulative[-1] / 2) / 400000
assert abs(half_area_sorted - half_area) < 1e-3
d_equivalent = d0 - kappa * sigma**2
assert abs(np.exp(-2 * kappa * (d_equivalent - d0)) / F_quad - 1) < 1e-8


# Local law from the full transmission of a rectangular barrier
def transmission(energy, d):
    k = np.sqrt(energy / hb2m)
    q = np.sqrt((fermi_energy + height - energy) / hb2m)
    return 1 / (1 + ((k**2 + q**2) / (2 * k * q))**2 * np.sinh(q * d)**2)


F_full_T = enhancement(lambda d: transmission(fermi_energy, d))
assert abs(F_full_T / F - 1) < 1e-4

# Shape of the thickness distribution, same or nearly same roughness
F_two = np.cosh(2 * kappa * sigma)
two_levels = np.array([-sigma, sigma])
assert abs(np.std(two_levels) - sigma) < 1e-12
assert abs(np.mean(np.exp(-2 * kappa * two_levels)) / F_two - 1) < 1e-12
F_cut = (quad(current_density, -2 * sigma, 2 * sigma)[0]
         / quad(lambda s: norm.pdf(s, scale=sigma), -2 * sigma, 2 * sigma)[0])

# Oblique electrons and temperature: integral over the normal energy
E_cold = np.linspace(1e-6, fermi_energy, 8001)
E_warm = np.linspace(1e-6, fermi_energy + 0.9 * height, 8001)
fermi = 1 / (1 + np.exp((E_warm - fermi_energy) / kT))


def g_cold(d):
    return simpson(transmission(E_cold, d), x=E_cold)


def g_warm(d):
    return simpson(fermi * transmission(E_warm, d), x=E_warm)


def oblique_factor(d):
    return g_cold(d) / transmission(fermi_energy, d)


# thick-barrier limit: the oblique factor must fall as 1/d
power = np.log(oblique_factor(12.6) / oblique_factor(11.4)) / np.log(12.6 / 11.4)
assert abs(power + 1) < 0.05
F_cold = enhancement(g_cold)
F_warm = enhancement(g_warm)


# Image force between two metal plates, u = position / thickness
def image_energy(u, d):
    bracket = -2 * np.euler_gamma - digamma(u) - digamma(1 - u)
    return -coulomb / eps_image / (4 * d) * bracket


n = np.arange(1, 200001)
x_test = 0.3 * d0
opposite = (1 / (2 * x_test) + np.sum(1 / (2 * n * d0 - 2 * x_test)
            + 1 / (2 * n * d0 + 2 * x_test) - 2 / (2 * n * d0)))
explicit = -0.5 * coulomb / eps_image * opposite
assert abs(explicit / image_energy(0.3, d0) - 1) < 1e-5
u_grid = (np.arange(4000) + 0.5) / 4000


def g_image(d):
    barrier = np.maximum(height + image_energy(u_grid, d), 0)
    return np.exp(-2 * d * np.mean(np.sqrt(barrier / hb2m)))


F_image = enhancement(g_image)

# Bias: tilted barrier, electrons at the emitter Fermi level
kappa_bias = quad(lambda u: np.sqrt((height - bias * u) / hb2m), 0, 1)[0]
F_bias = enhancement(lambda d: np.exp(-2 * kappa_bias * d))
field_mean = 10 * bias / d0
field_thin = 10 * bias / (d0 - 4 * sigma)

# Same height, lighter electron in the oxide
kappa_light = np.sqrt(mass_ratio * height / hb2m)
F_light = enhancement(lambda d: np.exp(-2 * kappa_light * d))


# Lateral scale: survival of an amplitude modulation relative to the uniform part
def survival(period):
    q = 2 * np.pi / period
    return np.exp(-(np.sqrt(kappa**2 + q**2) - kappa) * d0)


def propagated(q):
    def kernel(x):
        r = np.hypot(x, d0)
        return kappa * d0 / (np.pi * r) * k1(kappa * r) * np.cos(q * x)
    return 2 * quad(kernel, 0, 10, epsabs=1e-14, limit=400)[0]


for period in (2.0, 20.0):
    ratio = propagated(2 * np.pi / period) / propagated(0.0)
    assert abs(ratio / survival(period) - 1) < 1e-5

F_other_reading = np.exp((kappa * sigma)**2 / 2)

print(f"amplitude decay constant kappa: {kappa:.2f} 1/nm")
print(f"roughness sigma: {sigma:.2f} nm")
print(f"mean thickness d0: {d0:.2f} nm")
print(f"barrier height for free mass: {height:.3f} eV")
print(f"2 kappa sigma: {2*kappa*sigma:.3f}")
print(f"exponent 2 kappa^2 sigma^2: {2*kappa**2*sigma**2:.4f}")
print(f"enhancement F, closed form: {F:.4f}")
print(f"enhancement F, quadrature: {F_quad:.4f}")
print(f"F with full rectangular transmission: {F_full_T:.4f}")
print(f"small-roughness estimate 1+2k^2s^2: {1+2*kappa**2*sigma**2:.3f}")
print(f"F if 5.12/nm were conductance decay: {F_other_reading:.3f}")
print(f"shift of current-weighted mean: {-shift:.4f} nm")
print(f"current-weighted mean thickness: {d0-shift:.3f} nm")
print(f"equivalent flat thickness: {d_equivalent:.3f} nm")
print(f"area fraction carrying half the current: {half_area:.3f}")
print(f"same fraction from sorted patches: {half_area_sorted:.3f}")
print(f"F for two thicknesses d0 +- sigma: {F_two:.3f}")
print(f"F for Gaussian cut at 2 sigma: {F_cut:.3f}")
print(f"Fermi energy for corrections: {fermi_energy:.1f} eV")
print(f"power of d in oblique factor near 12 nm: {power:.3f}")
print(f"F with oblique electrons, 0 K: {F_cold:.3f}")
print(f"F with oblique electrons, {temperature:.0f} K: {F_warm:.3f}")
print(f"relative permittivity for image force: {eps_image:.1f}")
print(f"image lowering at mid-barrier: {-image_energy(0.5, d0):.3f} eV")
print(f"F with image force (WKB exponent): {F_image:.3f}")
print(f"bias: {bias:.2f} V")
print(f"F at this bias, emitter Fermi level only (WKB exponent): {F_bias:.3f}")
print(f"field at mean thickness: {field_mean:.2f} MV/cm")
print(f"field at a spot 4 sigma thinner: {field_thin:.2f} MV/cm")
print(f"mass ratio for comparison: {mass_ratio:.1f}")
print(f"kappa for that mass, same height: {kappa_light:.2f} 1/nm")
print(f"F for that mass, same height: {F_light:.3f}")
print(f"modulation survival, period 20 nm: {survival(20.0):.3f}")
print(f"modulation survival, period 2 nm: {survival(2.0):.3f}")
print("OK")
```

Running it gives:

```
amplitude decay constant kappa: 5.12 1/nm
roughness sigma: 0.10 nm
mean thickness d0: 1.50 nm
barrier height for free mass: 0.999 eV
2 kappa sigma: 1.024
exponent 2 kappa^2 sigma^2: 0.5243
enhancement F, closed form: 1.6893
enhancement F, quadrature: 1.6893
F with full rectangular transmission: 1.6893
small-roughness estimate 1+2k^2s^2: 1.524
F if 5.12/nm were conductance decay: 1.140
shift of current-weighted mean: -0.1024 nm
current-weighted mean thickness: 1.398 nm
equivalent flat thickness: 1.449 nm
area fraction carrying half the current: 0.153
same fraction from sorted patches: 0.153
F for two thicknesses d0 +- sigma: 1.572
F for Gaussian cut at 2 sigma: 1.476
Fermi energy for corrections: 5.0 eV
power of d in oblique factor near 12 nm: -1.021
F with oblique electrons, 0 K: 1.847
F with oblique electrons, 300 K: 1.833
relative permittivity for image force: 3.0
image lowering at mid-barrier: 0.222 eV
F with image force (WKB exponent): 1.547
bias: 0.10 V
F at this bias, emitter Fermi level only (WKB exponent): 1.645
field at mean thickness: 0.67 MV/cm
field at a spot 4 sigma thinner: 0.91 MV/cm
mass ratio for comparison: 0.4
kappa for that mass, same height: 3.24 1/nm
F for that mass, same height: 1.233
modulation survival, period 20 nm: 0.986
modulation survival, period 2 nm: 0.264
OK
```
